**Coulomb partial-wave series: divergence, distributional convergence and Abel summation**

The series $(2ik)^{-1}\sum(2l+1)(S_l-1)P_l(x)$, with $x=\cos\theta$, wave number $k$, Sommerfeld parameter $\eta$ and $S_l=e^{2i\sigma_l}$, $\sigma_l=\arg\Gamma(l+1+i\eta)$, has unbounded terms, yet its Abel sums with weight $r^l$ tend to $f_C=-(\eta/k)2^{i\eta}S_0(1-x)^{-1-i\eta}$ for $0<\theta\le\pi$ with error $O(1-r)$. For $\eta=-1$ and $0.7$ the program asserts that the exact Kummer wave solves the Schrödinger equation, carries $f_C$ and matches its finite-radius partial-wave sum, and that $S_l$ agrees with direct integration of the radial equation. It asserts the large-$l$ forms of $\sigma_l$ and $P_l$, the $l^{1/2}$ growth, the relation $T[P_l]=S_l/ik$ for the subtracted integral $T$ of $f_C$, and convergence of the series smeared with three smooth test functions. It further asserts the Poisson-kernel representation of the $S_l$ part of the Abel sum, the moments and forward-cap scaling of the kernel, the linear error rate and extrapolated limit at $30^\circ$, $60^\circ$, $130^\circ$ and $180^\circ$, and the convergent series for $(1-x)f_C$. The output, in atomic units, is for an electron on a fixed proton with $k=1/a_0$, $\eta=-1$, $\theta=60^\circ$. Partial sums wander over tens of $a_0$, while the Abel error halves with $1-r$ and extrapolates to $f_C=(1.417582-1.410837i)\,a_0$. The resulting cross section, $4\,a_0^2/\text{sr}=1.12011\times10^{-20}\,\text{m}^2/\text{sr}$, equals the classical Rutherford value.

## Numerical check

```python
# Coulomb partial-wave series: terms grow, yet it converges as a distribution and is
# Abel summable to f_C = -(eta/k) 2^(i eta) S_0 (1-x)^(-1-i eta) for 0 < theta <= pi.
# Symbols: atomic units, k wave number, eta Sommerfeld parameter, x = cos(theta),
# sigma_l = arg Gamma(l+1+i eta), S_l = exp(2 i sigma_l), r Abel parameter, eps = 1-r,
# T[phi] = int f_C (phi - phi(1)) dx + C phi(1) 2^(-i eta)/(-i eta), u = 1 - x.
import numpy as np
import mpmath as mp
from scipy.special import loggamma, eval_legendre
from scipy.integrate import solve_ivp, quad
from scipy import constants as cst

k = 1.0
ETAS = (-1.0, 0.7)
DEG = np.array([30.0, 60.0, 130.0, 180.0])
TH = np.radians(DEG)
X = np.cos(TH)
LMAX = 36000
ell = np.arange(LMAX + 1)

def sigma(l, eta):
    return loggamma(l + 1 + 1j * eta).imag

def smat(l, eta):
    return np.exp(2j * sigma(l, eta))

def pref(eta):
    return -(eta / k) * 2 ** (1j * eta) * smat(0, eta)

def f_coul(x, eta):
    return pref(eta) * (1 - x + 0j) ** (-1 - 1j * eta)

def legendre_table(lmax, x):
    p = np.empty((lmax + 1, len(x)))
    p[0], p[1] = 1.0, x
    for l in range(1, lmax):
        p[l + 1] = ((2 * l + 1) * x * p[l] - l * p[l - 1]) / (l + 1)
    return p

P = legendre_table(LMAX, X)
assert np.allclose(P[777], eval_legendre(777, X), atol=1e-11)

# quadrature in t with u = 2 exp(-t), |du| = u dt
gx, gw = np.polynomial.legendre.leggauss(16)
tt = (np.arange(400)[:, None] * 0.1 + 0.05 * (gx + 1)).ravel()
wt = np.tile(0.05 * gw, 400)
uu = 2 * np.exp(-tt)

def T(phi_of_u, eta):
    one = phi_of_u(np.array([0.0]))[0]
    body = np.sum(wt * uu ** (-1j * eta) * (phi_of_u(uu) - one))
    return pref(eta) * (body + one * 2 ** (-1j * eta) / (-1j * eta))

def poisson(t, r):
    return (1 - r * r) / (1 - 2 * r * t + r * r) ** 1.5

az = np.cos(2 * np.pi * np.arange(128) / 128)

def kernel(th, u, r):
    cg = (np.cos(th) * (1 - u))[:, None] + (np.sin(th) * np.sqrt(u * (2 - u)))[:, None] * az
    return 0.5 * poisson(cg, r).mean(axis=1)

def smat_from_ode(l, eta, r0=0.5, r1=60.0):
    c = [1.0, eta / (l + 1)]
    for n in range(2, 40):
        c.append((2 * eta * c[-1] - c[-2]) / (n * (n + 2 * l + 1)))
    y0 = [sum(a * r0 ** (n + l + 1) for n, a in enumerate(c)),
          sum(a * (n + l + 1) * r0 ** (n + l) for n, a in enumerate(c))]
    rhs = lambda s, y: [y[1], -(1 - 2 * eta / s - l * (l + 1) / s ** 2) * y[0]]
    y = solve_ivp(rhs, (r0, r1), y0, method="DOP853", rtol=1e-11, atol=1e-14).y[:, -1]
    w, dw, term = 0j, 0j, 1 + 0j   # outgoing wave amplitude series at large radius
    for n in range(15):
        w += term
        dw += -n * term / r1
        term *= (1 + l + 1j * eta + n) * (-l + 1j * eta + n) / ((n + 1) * 2j * r1)
    ph = np.exp(1j * (r1 - eta * np.log(2 * r1) - l * np.pi / 2))
    g = ph * ((1j * (1 - eta / r1) * w + dw) * y[0] - w * y[1])
    return np.conj(g) / g

def psi(px, py, pz, eta):
    rr = mp.sqrt(px * px + py * py + pz * pz)
    return (mp.exp(-mp.pi * eta / 2) * mp.gamma(1 + 1j * eta) * mp.exp(1j * pz)
            * mp.hyp1f1(-1j * eta, 1, 1j * (rr - pz)))

def amplitude_from_wave(kxi, eta):
    # theta = 60 deg, Kummer function by its raw power series
    mp.mp.dps = 230
    a, z, rr = mp.mpc(0, -eta), mp.mpc(0, kxi), mp.mpf(2 * kxi)
    m, term = mp.mpc(0), mp.mpc(1)
    for n in range(1700):
        m += term
        term *= (a + n) * z / (n + 1) ** 2
    full = mp.exp(-mp.pi * eta / 2) * mp.gamma(1 - a) * m
    inc = mp.exp(-a * mp.log(kxi)) * sum(mp.rf(a, s) ** 2 / mp.factorial(s) * (-z) ** (-s)
                                        for s in range(12))
    out = (full - inc) * mp.exp(1j * rr / 2) * rr * mp.exp(-1j * rr - a * mp.log(2 * rr))
    mp.mp.dps = 40
    return complex(out)

res = {}
EPS = [0.01, 0.005, 0.0025, 0.00125]
for eta in ETAS:
    S = smat(ell, eta)
    fc = f_coul(X, eta)
    # exact wave: Schroedinger equation, scattered amplitude, finite-radius partial waves
    mp.mp.dps = 40
    h = mp.mpf("1e-8")
    pt = [mp.mpf("1.1"), mp.mpf("0.4"), mp.mpf("-0.8")]
    p0 = psi(*pt, eta)
    lap = 0
    for i in range(3):
        up, dn = list(pt), list(pt)
        up[i] += h
        dn[i] -= h
        lap += (psi(*up, eta) + psi(*dn, eta) - 2 * p0) / h ** 2
    assert abs(lap + (1 - 2 * eta / mp.sqrt(sum(q * q for q in pt))) * p0) < 1e-10
    e1, e2 = (abs(amplitude_from_wave(v, eta) / fc[1] - 1) for v in (200, 400))
    assert e1 < 0.015 and abs(e1 / e2 - 2) < 0.1
    mp.mp.dps = 25
    wave = [(2 * l + 1) * 1j ** l * np.exp(1j * sigma(l, eta)) * float(mp.coulombf(l, eta, 5)) / 5
            * P[l, 1] for l in range(36)]
    assert abs(sum(wave) - complex(psi(5 * mp.sqrt(3) / 2, 0, mp.mpf(5) / 2, eta))) < 1e-10
    assert abs(wave[30]) < 1e-15
    # phase shifts
    for l in (0, 1, 4):
        assert abs(smat_from_ode(l, eta) - S[l]) < 1e-7
    assert abs(sigma(0, eta) + np.sum(np.arctan(eta / ell[1:5001])) - sigma(5000, eta)) < 1e-10
    corr = (sigma(200, eta) - eta * np.log(200.5)) * 200.5 ** 2
    assert abs(corr / (eta * (1 + 4 * eta ** 2) / 24) - 1) < 1e-3
    # functional T on Legendre polynomials
    for l in range(13):
        assert abs(T(lambda u: eval_legendre(l, 1 - u), eta) - S[l] / (1j * k)) < 1e-10
    # distributional convergence, phi(1) nonzero and zero
    qx, qw = np.polynomial.legendre.leggauss(80)
    pq = legendre_table(40, qx)
    for phi in (lambda y: np.exp(1.5 * y), lambda y: (1 - y) * np.exp(y)):
        ser = np.sum((2 * ell[:41] + 1) * (S[:41] - 1) * (pq @ (qw * phi(qx)))) / (2j * k)
        assert abs(ser - (T(lambda u: phi(1 - u), eta) - phi(1.0) / (1j * k))) < 1e-9
    s_b = np.linspace(-1, 1, 4001)[1:-1]
    y_b = 0.05 + 0.55 * s_b
    w_b = np.exp(-1 / (1 - s_b ** 2)) * 0.55 * (2 / 4000)
    smear = np.cumsum((2 * ell[:801] + 1) * (S[:801] - 1) * (legendre_table(800, y_b) @ w_b)) / (2j * k)
    direct = np.sum(w_b * f_coul(y_b, eta))
    assert abs(smear[-1] - direct) < 1e-7
    # S_l part of the Abel sum equals T applied to the azimuthally averaged Poisson kernel
    terms_S = ((2 * ell + 1) * S)[:, None] * P / (2j * k)
    terms = ((2 * ell + 1) * (S - 1))[:, None] * P / (2j * k)
    for j in range(4):
        lhs = np.sum(0.7 ** ell[:200] * terms_S[:200, j])
        assert abs(lhs - T(lambda u: kernel(TH[j], u, 0.7), eta)) < 1e-8
    # Abel limit, linear rate, extrapolation
    for tm in (terms_S, terms):
        abel = [((1 - e) ** ell) @ tm for e in EPS]
        err = [np.abs(a - fc) for a in abel]
        assert np.all(np.abs(err[2] / err[3] - 2) < 0.2)
        tab = abel
        for n in (1, 2, 3):
            tab = [(2 ** n * b - a) / (2 ** n - 1) for a, b in zip(tab[:-1], tab[1:])]
        assert np.all(np.abs(tab[0] / fc - 1) < 1e-6)
    # reduced series
    b = 2 * eta ** 2 * S / ((ell + 1 - 1j * eta) * (ell + 1j * eta))
    lm = ell[1:200]
    assert np.allclose(b[lm], S[lm] - ((lm + 1) * S[lm + 1] + lm * S[lm - 1]) / (2 * lm + 1), atol=1e-13)
    assert abs(b[0] - (S[0] - S[1])) < 1e-13
    red = (((2 * ell + 1) * b) @ P) / (2j * k) / (1 - X)
    assert np.all(np.abs(red / fc - 1) < np.array([1e-4, 1e-4, 1e-4, 1e-3]))
    res[eta] = dict(fc=fc[1], e=(e1, e2), wave=wave, smear=smear, direct=direct, terms=terms[:, 1],
                    abel=[a[1] for a in abel], ext=tab[0][1], red=red[1])

# power integral for Re s < 1
s = 0.3 + 0.8j
for l in (0, 3, 9):
    num = np.sum(wt * uu ** (1 - s) * eval_legendre(l, 1 - uu))
    assert abs(num - complex(2 ** (1 - s) * mp.rf(s, l) / mp.rf(1 - s, l + 1))) < 1e-10
# growth of (2l+1)|P_l|
zz = ell + 0.5
size = (2 * ell + 1)[:, None] * np.abs(P)
for j in range(3):
    env = np.sqrt(8 * zz / (np.pi * np.sin(TH[j])))
    dev = np.abs((2 * ell + 1) * P[:, j] / env - np.cos(zz * TH[j] - np.pi / 4))
    assert np.max((dev * zz)[100:]) < 1.0
    assert np.all((np.maximum(size[:-1, j], size[1:, j]) / env[:-1])[100:] > 0.99 * np.sin(TH[j]) / 2)
assert np.allclose(size[:, 3], 2 * ell + 1, rtol=1e-6)
slope = np.log(size[16000:16030, 1].max() / size[1000:1030, 1].max()) / np.log(16)
assert abs(slope - 0.5) < 0.01
# Poisson kernel: series, norm, first moment, smallness in a forward cap of half-angle 30 deg
assert np.allclose((0.9 ** ell[:600] * (2 * ell[:600] + 1)) @ P[:600], poisson(X, 0.9), atol=1e-10)
assert abs(0.5 * quad(poisson, -1, 1, args=(0.8,))[0] - 1) < 1e-8
assert abs(0.5 * quad(lambda t: poisson(t, 0.8) * (1 - t), -1, 1)[0] - 0.2) < 1e-8
ucap = np.linspace(1e-4, 1 - np.cos(np.pi / 6), 200)
cap = []
for e in (0.01, 0.001):
    k1 = kernel(TH[1], np.array([0.0]), 1 - e)[0]
    cap.append((k1 / e, np.max(np.abs(kernel(TH[1], ucap, 1 - e) - k1) / ucap) / e))
assert abs(cap[0][0] / cap[1][0] - 1) < 0.1 and abs(cap[0][1] / cap[1][1] - 1) < 0.1

# worked example
eta = -1.0
R = res[eta]
mag = np.abs(R["terms"])
la, lb = 23 + np.argmax(mag[23:535]), 535 + np.argmax(mag[535:12392])
assert abs(mag[lb] / mag[la] / np.exp(np.pi / 2) - 1) < 0.02
a0 = cst.physical_constants["Bohr radius"][0]
energy = (cst.hbar * k / a0) ** 2 / (2 * cst.m_e)
classical = (cst.e ** 2 / (16 * np.pi * cst.epsilon_0 * energy)) ** 2 / np.sin(TH[1] / 2) ** 4
assert abs(abs(R["ext"]) ** 2 * a0 ** 2 / classical - 1) < 1e-6

def c(z):
    return f"{z.real:+.6f} {z.imag:+.6f}i"

print(f"electron on fixed proton: k = {k:.1f} 1/a0, eta = {eta:.1f}, theta = {DEG[1]:.0f} deg")
print(f"E = {k * k / 2:.2f} hartree = {energy / cst.e:.4f} eV")
for l in (0, 1, 10, 100, 1000):
    print(f"l = {l}: sigma_l = {sigma(l, eta):+.6f} rad, eta ln(l+1/2) = {eta * np.log(l + 0.5):+.6f} rad")
print(f"f_C = {c(R['fc'])} a0, |f_C| = {abs(R['fc']):.6f} a0")
print(f"exact wave, rel. deviation from f_C at k(r-z) = 200, 400: {R['e'][0]:.5f}, {R['e'][1]:.5f}")
for l in (5, 15, 30):
    print(f"wave-function series at kr = 5: |term l = {l}| = {abs(R['wave'][l]):.3e}")
for l in (100, 1000, 10000):
    print(f"l = {l}: (2l+1)|P_l| = {size[l, 1]:.3f}, envelope = "
          f"{np.sqrt(8 * (l + 0.5) / (np.pi * np.sin(TH[1]))):.3f}")
print(f"measured growth exponent of (2l+1)|P_l| = {slope:.4f}")
print(f"peak terms of (S-1) series: l = {la}: {mag[la]:.3f} a0, l = {lb}: {mag[lb]:.3f} a0")
print(f"peak ratio = {mag[lb] / mag[la]:.4f}, exp(pi/(2|eta|)) = {np.exp(np.pi / 2):.4f}")
part = np.cumsum(R["terms"])
for l in (100, 101, 1000, 1001, 10000, 10001):
    print(f"partial sum to l = {l}: {c(part[l])} a0")
for e, a in zip(EPS, R["abel"]):
    print(f"Abel 1-r = {e}: {c(a)} a0, error = {abs(a - R['fc']):.3e} a0")
print(f"Abel extrapolated: {c(R['ext'])} a0, error = {abs(R['ext'] - R['fc']):.1e} a0")
for e, v in zip((0.01, 0.001), cap):
    print(f"cap 30 deg, 1-r = {e}: K(x,1)/(1-r) = {v[0]:.4f}, slope bound/(1-r) = {v[1]:.4f}")
print("bump phi = exp(-1/(1-s^2)), s = (x-0.05)/0.55, support -0.5 < x < 0.6")
print(f"integral of f_C phi = {c(R['direct'])} a0")
for l in (20, 100, 800):
    print(f"smeared sum to l = {l}: {c(R['smear'][l])} a0, error = {abs(R['smear'][l] - R['direct']):.1e} a0")
print(f"reduced series to l = {LMAX}: {c(R['red'])} a0, error = {abs(R['red'] - R['fc']):.1e} a0")
print(f"dsigma/dOmega from Abel sum = {abs(R['ext']) ** 2:.6f} a0^2/sr = {abs(R['ext']) ** 2 * a0 ** 2:.5e} m^2/sr")
print(f"classical Rutherford formula = {classical:.5e} m^2/sr")
print("every check passed")
```

Output:

```
electron on fixed proton: k = 1.0 1/a0, eta = -1.0, theta = 60 deg
E = 0.50 hartree = 13.6057 eV
l = 0: sigma_l = +0.301640 rad, eta ln(l+1/2) = +0.693147 rad
l = 1: sigma_l = -0.483758 rad, eta ln(l+1/2) = -0.405465 rad
l = 10: sigma_l = -2.353257 rad, eta ln(l+1/2) = -2.351375 rad
l = 100: sigma_l = -4.610178 rad, eta ln(l+1/2) = -4.610158 rad
l = 1000: sigma_l = -6.908255 rad, eta ln(l+1/2) = -6.908255 rad
f_C = +1.417582 -1.410837i a0, |f_C| = 2.000000 a0
exact wave, rel. deviation from f_C at k(r-z) = 200, 400: 0.00990, 0.00498
wave-function series at kr = 5: |term l = 5| = 1.743e-01
wave-function series at kr = 5: |term l = 15| = 2.390e-06
wave-function series at kr = 5: |term l = 30| = 1.575e-20
l = 100: (2l+1)|P_l| = 12.164, envelope = 17.190
l = 1000: (2l+1)|P_l| = 38.356, envelope = 54.239
l = 10000: (2l+1)|P_l| = 121.256, envelope = 171.481
measured growth exponent of (2l+1)|P_l| = 0.4951
peak terms of (S-1) series: l = 177: 19.706 a0, l = 4095: 94.807 a0
peak ratio = 4.8110, exp(pi/(2|eta|)) = 4.8105
partial sum to l = 100: +2.990651 -17.926036i a0
partial sum to l = 101: +2.581338 -13.504527i a0
partial sum to l = 1000: +26.298649 -19.392388i a0
partial sum to l = 1001: +19.631407 -14.571230i a0
partial sum to l = 10000: -33.005131 -8.903179i a0
partial sum to l = 10001: -23.782782 -6.896129i a0
Abel 1-r = 0.01: +1.379677 -1.405563i a0, error = 3.827e-02 a0
Abel 1-r = 0.005: +1.398616 -1.408353i a0, error = 1.913e-02 a0
Abel 1-r = 0.0025: +1.408096 -1.409634i a0, error = 9.562e-03 a0
Abel 1-r = 0.00125: +1.412838 -1.410245i a0, error = 4.780e-03 a0
Abel extrapolated: +1.417582 -1.410837i a0, error = 1.4e-09 a0
cap 30 deg, 1-r = 0.01: K(x,1)/(1-r) = 1.0100, slope bound/(1-r) = 6.7881
cap 30 deg, 1-r = 0.001: K(x,1)/(1-r) = 1.0010, slope bound/(1-r) = 6.7310
bump phi = exp(-1/(1-s^2)), s = (x-0.05)/0.55, support -0.5 < x < 0.6
integral of f_C phi = +0.257029 -0.060120i a0
smeared sum to l = 20: +0.255769 -0.060179i a0, error = 1.3e-03 a0
smeared sum to l = 100: +0.257011 -0.059935i a0, error = 1.9e-04 a0
smeared sum to l = 800: +0.257029 -0.060120i a0, error = 7.2e-12 a0
reduced series to l = 36000: +1.417582 -1.410837i a0, error = 1.3e-07 a0
dsigma/dOmega from Abel sum = 4.000000 a0^2/sr = 1.12011e-20 m^2/sr
classical Rutherford formula = 1.12011e-20 m^2/sr
every check passed
```
